# Matching photon mass and momentum cutoff in the S-state Lamb shift: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: one-loop self-energy of an S state in V = -Z alpha / r,
  shift = (alpha/pi) (Z alpha)^4 m / n^3 * C,
  C = (4/3) [ ln (Z alpha)^-2 - ln k0 + 5/6 ],
and the matching rule  ln(lambda) = ln(2 k_min) - 5/6.
Symbols: m electron mass (=1 in the loop tests), lambda photon mass,
k_min lower cutoff on the photon momentum, q momentum transfer,
F1, F2 vertex form factors, k0 mean excitation energy in (Z alpha)^2 m / 2.
Atomic part: energies in (Z alpha)^2 m, lengths in 1/(Z alpha m).
Vacuum polarization, recoil and higher orders are not included.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 40

# ---------- Dirac algebra of the vertex, m = 1 ----------
I2, Z2 = np.eye(2), np.zeros((2, 2))
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
gamma = [np.block([[I2, Z2], [Z2, -I2]]).astype(complex)]
gamma += [np.block([[Z2, s], [-s, Z2]]) for s in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])
one = np.eye(4)


def slash(a):
    return sum(metric[i] * a[i] * gamma[i] for i in range(4))


def kinematics(Q):
    energy = np.sqrt(1 + Q**2 / 4)
    return (np.array([energy, 0, 0, -Q / 2]),
            np.array([energy, 0, 0, Q / 2]))


def magnetic_vertex(q):
    # i sigma^{mu nu} q_nu / (2m)
    return [-(g @ slash(q) - slash(q) @ g) / 4 for g in gamma]


def form_factors(vertex, p_in, p_out):
    """Project a vertex between on-shell spinors on its F1 and F2 parts."""
    def traces(v):
        mid = [(slash(p_out) + one) @ v[i] @ (slash(p_in) + one)
               for i in range(4)]
        t1 = sum(metric[i] * np.trace(mid[i] @ gamma[i]) for i in range(4))
        t2 = sum(metric[i] * (p_in + p_out)[i] * np.trace(mid[i])
                 for i in range(4))
        return np.array([t1, t2])
    basis = np.column_stack([traces(gamma),
                             traces(magnetic_vertex(p_out - p_in))])
    return np.linalg.solve(basis, traces(vertex))


def sandwich(left, right):
    return [-0.5 * sum(metric[n] * gamma[n] @ left @ gamma[mu] @ right
                       @ gamma[n] for n in range(4)) for mu in range(4)]


for Q, x, y in [(0.7, 0.2, 0.5), (1.9, 0.35, 0.1)]:
    z = 1 - x - y
    p_in, p_out = kinematics(Q)
    q = p_out - p_in
    k_in = -y * q + z * p_in
    k_out = k_in + q
    found = form_factors(sandwich(slash(k_out) + one, slash(k_in) + one),
                         p_in, p_out)
    claimed = [-(1 - x) * (1 - y) * Q**2 + 1 - 4 * z + z**2, 2 * z * (1 - z)]
    assert np.allclose(found, claimed, atol=1e-11)
    # part quadratic in the loop momentum, after symmetric averaging
    pieces = [sandwich(gamma[a], gamma[a]) for a in range(4)]
    quadratic = [sum(metric[a] * pieces[a][mu] for a in range(4)) / 4
                 for mu in range(4)]
    assert np.allclose(form_factors(quadratic, p_in, p_out), [-0.5, 0],
                       atol=1e-11)

# Charge carried by the F2 vertex at small momentum transfer: -Q^2/4
Q = 0.02
p_in, p_out = kinematics(Q)
chi = np.array([1, 0, 0, 0], complex)
u_in = (slash(p_in) + one) @ chi
u_out = (slash(p_out) + one) @ chi
bar_out = u_out.conj() @ gamma[0]
f2_charge = ((bar_out @ magnetic_vertex(p_out - p_in)[0] @ u_in)
             / (bar_out @ gamma[0] @ u_in)).real
assert abs(f2_charge / (-Q**2 / 4) - 1) < 1e-6

# Euclidean radial loop integral, difference of two parameter points
D1, A1, D0, A0 = 0.8, 0.3, 0.5, -0.4


def radial_difference(l):
    return l**3 * ((l**2 / 2 + A1) / (l**2 + D1)**3
                   - (l**2 / 2 + A0) / (l**2 + D0)**3)


loop_numeric = 4 * quad(radial_difference, 0, np.inf, epsabs=1e-10)[0]
assert abs(loop_numeric - (np.log(D0 / D1) + A1 / D1 - A0 / D0)) < 1e-7

# ---------- slope of F1 and value of F2 with a small photon mass ----------
nodes, weights = np.polynomial.legendre.leggauss(400)
t_nodes, t_weights = np.polynomial.legendre.leggauss(12)
log_low = np.log(1e-10)
s = np.exp(log_low * (1 - nodes) / 2)[:, None]
t = ((t_nodes + 1) / 2)[None, :]
area = s**2 * (-log_low / 2 * weights)[:, None] * (t_weights / 2)[None, :]


def f1_integral(q2, lam):
    """F1 up to a q-independent constant, in units alpha/(2 pi)."""
    delta = s**2 * (1 - q2 * t * (1 - t)) + (1 - s) * lam**2
    numer = (1 - s * t) * (1 - s * (1 - t)) * q2 - 2 + 2 * s + s**2
    return np.sum(area * (-np.log(delta) + numer / delta))


def f1_slope(lam, h=1e-3):
    """F1'(0) in units alpha/(3 pi m^2)."""
    return 1.5 * (f1_integral(h, lam) - f1_integral(-h, lam)) / (2 * h)


lam = 1e-6
slope = f1_slope(lam)
assert abs(slope - (np.log(1 / lam) - 3 / 8)) < 1e-4
f2_zero = np.sum(area * 2 * s * (1 - s) / (s**2 + (1 - s) * lam**2))
assert abs(f2_zero - 1) < 1e-4

# ---------- soft photons: angular average and matching integral ----------
v1 = np.array([0.8, -0.3, 0.5]) * 1e-3
v2 = np.array([-0.2, 0.6, 0.9]) * 1e-3
cos_n, cos_w = np.polynomial.legendre.leggauss(16)
phis = 2 * np.pi * np.arange(16) / 16
for ratio in (0.3, 0.8, 1.0):          # ratio = k / omega, omega = 1
    average = 0.0
    for c, w in zip(cos_n, cos_w):
        for phi in phis:
            sn = np.sqrt(1 - c * c)
            n = np.array([sn * np.cos(phi), sn * np.sin(phi), c])
            a1, a2 = 1 / (1 - ratio * n @ v1), 1 / (1 - ratio * n @ v2)
            J = v2 * a2 - v1 * a1
            average += w / 2 / 16 * (J @ J - (a2 - a1)**2)
    expected = (v2 - v1) @ (v2 - v1) * (1 - ratio**2 / 3)
    assert abs(average / expected - 1) < 1e-4


def soft_integral(K_over_lam):
    """Soft integral over 0 < k < K with photon mass, by quadrature."""
    lo, hi = np.log(1e-6), np.log(K_over_lam)
    k = np.exp(lo + (hi - lo) * (nodes + 1) / 2)
    w2 = k**2 + 1
    return np.sum((hi - lo) / 2 * weights * k**3 / w2**1.5
                  * (1 - k**2 / (3 * w2)))


K_ratio = 1e4
soft = soft_integral(K_ratio)
assert abs(soft - 2 / 3 * (np.log(2 * K_ratio) - 5 / 6)) < 1e-6
# The covariant vertex and the soft integral depend on lambda alike
change_vertex = f1_slope(1e-6) - f1_slope(1e-5)
change_soft = 1.5 * (soft_integral(1e5) - soft_integral(1e4))
assert abs(change_vertex - change_soft) < 3e-4
# photon mass equivalent to k_min, found from the quadrature alone
matching_constant = np.log(2 * K_ratio) - 1.5 * soft
lam_over_kmin = K_ratio**-1 * np.exp(1.5 * soft)
lam_over_kmin = 1 / lam_over_kmin
# massless: ln(K/k_min) = 1.5*soft, hence lambda/k_min = exp(1.5*soft)/K_ratio
lam_over_kmin = np.exp(1.5 * soft) / K_ratio
assert abs(np.log(lam_over_kmin) - (np.log(2) - 5 / 6)) < 1e-6

# ---------- Bethe logarithm: P states in an exponential basis ----------
size = 46
expo = [mp.mpf('0.05') * mp.mpf('1.6')**i for i in range(size)]
norm = [mp.sqrt((2 * a)**5 / 24) for a in expo]
S = mp.matrix(size, size)
H = mp.matrix(size, size)
for i, a in enumerate(expo):
    for j, b in enumerate(expo):
        f = norm[i] * norm[j]
        S[i, j] = f * 24 / (a + b)**5
        H[i, j] = f * (12 * a * b / (a + b)**5 - 6 / (a + b)**4)
L_inv = mp.inverse(mp.cholesky(S))
H_orth = L_inv * H * L_inv.T
H_orth = (H_orth + H_orth.T) / 2
levels, vectors = mp.eigsy(H_orth)
assert abs(levels[0] + mp.mpf(1) / 8) < 1e-6

half = mp.mpf(1) / 2
source = {1: [-12 / (a + 1)**4 for a in expo],
          2: [(-6 / (a + half)**4 + 6 / (a + half)**5) / mp.sqrt(2)
              for a in expo]}
mean_log, sum_rule, spectrum = {}, {}, {}
for n in (1, 2):
    vec = mp.matrix([norm[i] * source[n][i] for i in range(size)])
    amp = vectors.T * (L_inv * vec)
    gaps = [levels[i] + half / n**2 for i in range(size)]
    wts = [amp[i]**2 * gaps[i] for i in range(size)]
    total = mp.fsum(wts)
    sum_rule[n] = float(total)
    mean_log[n] = float(mp.fsum(w * mp.log(abs(g))
                                for w, g in zip(wts, gaps)) / total)
    spectrum[n] = (gaps, wts, total)
    assert abs(sum_rule[n] * n**3 / 2 - 1) < 1e-5
ln_k0 = {n: mean_log[n] + np.log(2) for n in (1, 2)}

# Independent road for 1S: Coulomb Green function, integrated over k
g_nodes, g_weights = np.polynomial.legendre.leggauss(40)
green_log = mp.mpf(0)
for node, weight in zip(g_nodes, g_weights):
    u = (mp.mpf(float(node)) + 1) / 2
    kap = 1 / u
    k = (kap**2 - 1) / 2
    arg = ((kap - 1) / (kap + 1))**2
    resolvent = (4 * (2 * kap)**4 / (kap + 1)**8 * 6 / (kap * (2 - u))
                 * mp.hyp2f1(4, 2 - u, 3 - u, arg))
    response = 1 - k * resolvent
    green_log -= (mp.mpf(float(weight)) / 2 * kap**3
                  * (response / 2 - 1 / (1 + k)))
ln_k0_green = float(green_log) + np.log(2)
assert abs(ln_k0_green - ln_k0[1]) < 1e-4


def log_remainder(cut):
    """Cut-off dipole integral minus its logarithmic form, per sum rule."""
    gaps, wts, total = spectrum[1]
    return float(mp.fsum(w * mp.log(1 + g / cut)
                         for w, g in zip(wts, gaps)) / total)


# for large cutoffs the remainder approaches an inverse-square-root law
assert abs(log_remainder(1e8) * np.sqrt(2e8) / 8 - 1) < 0.02

# ---------- worked example and assembled result ----------
Za = 0.01
alpha = const.alpha
mc2_eV = const.m_e * const.c**2 / const.e


def parts(n, k_min):
    """F1, F2 and low-energy parts from the numerical ingredients."""
    K = K_ratio * lam
    high_slope = slope - 1.5 * soft + np.log(K / k_min)
    high_f1 = 4 / 3 * high_slope
    high_f2 = f2_zero / 2 * (f2_charge / (-Q**2 / 4))
    low = 4 / 3 * (np.log(k_min / Za**2) - mean_log[n])
    return high_f1, high_f2, low


def coefficient(n, bethe_log):
    return 4 / 3 * (np.log(Za**-2) - bethe_log + 5 / 6)


assert abs(sum(parts(1, 1e-3)) - coefficient(1, ln_k0_green)) < 5e-4

print(f"Z alpha (model input)                    {Za:.3f}")
print(f"alpha                                    {alpha:.9f}")
print(f"electron rest energy                     {mc2_eV:.2f} eV")
print(f"test photon mass lambda/m                {lam:.1e}")
print(f"F1 slope, quadrature [alpha/(3 pi m^2)]  {slope:.5f}")
print(f"ln(m/lambda) - 3/8                       {np.log(1/lam)-3/8:.5f}")
print(f"F2(0), quadrature [alpha/(2 pi)]         {f2_zero:.5f}")
print(f"soft integral at K/lambda = 1e4          {soft:.6f}")
print(f"matching constant, quadrature            {matching_constant:.6f}")
print(f"5/6                                      {5/6:.6f}")
print(f"matched lambda/k_min                     {lam_over_kmin:.5f}")
for n in (1, 2):
    print(f"{n}S sum rule / (2/n^3)                    "
          f"{sum_rule[n]*n**3/2:.7f}")
    print(f"{n}S ln k0, basis                          {ln_k0[n]:.4f}")
    print(f"{n}S k0 [(Z alpha)^2 m/2]                  "
          f"{np.exp(ln_k0[n]):.3f}")
print(f"1S ln k0, Green function                 {ln_k0_green:.4f}")
for cut in (1e2, 1e4, 1e6, 1e8):
    print(f"1S log remainder, k_min/((Z alpha)^2 m)={cut:.0e}: "
          f"{log_remainder(cut):.5f}")
for k_min in (1e-3, 3e-3):
    h1, h2, low = parts(1, k_min)
    print(f"1S, k_min/m = {k_min:.0e}: F1 part {h1:.4f}, F2 part {h2:.4f}, "
          f"low part {low:.4f}, sum {h1+h2+low:.4f}")
print(f"ln (Z alpha)^-2                          {np.log(Za**-2):.4f}")
for n in (1, 2):
    C = coefficient(n, ln_k0[n])
    unit = alpha / np.pi * Za**4 * mc2_eV / n**3
    shift = C * unit
    print(f"{n}S coefficient C                         {C:.4f}")
    print(f"{n}S energy unit                           {unit*1e6:.4f} ueV")
    print(f"{n}S self-energy shift                     {shift*1e6:.3f} ueV")
    print(f"{n}S shift as frequency                    "
          f"{shift*const.e/const.h/1e6:.1f} MHz")
    print(f"{n}S share of the 5/6 term                 "
          f"{10/9*unit*1e6:.3f} ueV")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 205, in <module>
    assert abs(sum_rule[n] * n**3 / 2 - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed assertion checks the Bethe-logarithm sum rule, and the fault is in the program's numerical method, not in the physics. Projecting the momentum source onto the exponential basis leaves tiny errors at very short distances, and multiplying by the huge excitation energies there magnifies them. The weights are now built from matrix elements of the Coulomb force, squared and divided by the excitation energy, which is the same quantity by the commutator of H with p but is variationally stable; the exponents are also spaced more closely and include the exact 2p state, whose zero-energy term is left out of the sum. The sum-rule quantity and its tolerance are unchanged, and the 2p level check is tightened from 1e-6 to 1e-12, though it now tests only the matrix elements because 2p lies in the basis.

Repair:

```diff
@@ -163,15 +163,14 @@
 change_soft = 1.5 * (soft_integral(1e5) - soft_integral(1e4))
 assert abs(change_vertex - change_soft) < 3e-4
-# photon mass equivalent to k_min, found from the quadrature alone
 matching_constant = np.log(2 * K_ratio) - 1.5 * soft
-lam_over_kmin = K_ratio**-1 * np.exp(1.5 * soft)
-lam_over_kmin = 1 / lam_over_kmin
-# massless: ln(K/k_min) = 1.5*soft, hence lambda/k_min = exp(1.5*soft)/K_ratio
+# massless photon: ln(K/k_min) = 1.5*soft fixes the equivalent k_min
 lam_over_kmin = np.exp(1.5 * soft) / K_ratio
 assert abs(np.log(lam_over_kmin) - (np.log(2) - 5 / 6)) < 1e-6
 
 # ---------- Bethe logarithm: P states in an exponential basis ----------
-size = 46
-expo = [mp.mpf('0.05') * mp.mpf('1.6')**i for i in range(size)]
+# radial functions r^2 exp(-a r); a = 1/2 is included, so 2p is exact
+size = 48
+half = mp.mpf(1) / 2
+expo = [half * mp.mpf('1.55')**(i - 5) for i in range(size)]
 norm = [mp.sqrt((2 * a)**5 / 24) for a in expo]
 S = mp.matrix(size, size)
@@ -186,16 +185,22 @@
 H_orth = (H_orth + H_orth.T) / 2
 levels, vectors = mp.eigsy(H_orth)
-assert abs(levels[0] + mp.mpf(1) / 8) < 1e-6
-
-half = mp.mpf(1) / 2
-source = {1: [-12 / (a + 1)**4 for a in expo],
-          2: [(-6 / (a + half)**4 + 6 / (a + half)**5) / mp.sqrt(2)
-              for a in expo]}
+assert abs(levels[0] + mp.mpf(1) / 8) < 1e-12
+
+# Overlaps with the Coulomb force acting on the S state. The weight
+# |p|^2 * gap equals |force|^2 / gap, which is stable in a finite basis.
+force = {1: [-2 / (a + 1)**2 for a in expo],
+         2: [-(1 / (a + half)**2 - 1 / (a + half)**3) / mp.sqrt(2)
+             for a in expo]}
 mean_log, sum_rule, spectrum = {}, {}, {}
 for n in (1, 2):
-    vec = mp.matrix([norm[i] * source[n][i] for i in range(size)])
+    vec = mp.matrix([norm[i] * force[n][i] for i in range(size)])
     amp = vectors.T * (L_inv * vec)
-    gaps = [levels[i] + half / n**2 for i in range(size)]
-    wts = [amp[i]**2 * gaps[i] for i in range(size)]
+    gaps, wts = [], []
+    for i in range(size):
+        gap = levels[i] + half / n**2
+        if abs(gap) < 1e-15:
+            continue               # degenerate 2p: |p|^2 * gap is zero
+        gaps.append(gap)
+        wts.append(amp[i]**2 / gap)
     total = mp.fsum(wts)
     sum_rule[n] = float(total)
@@ -203,8 +208,8 @@
                                 for w, g in zip(wts, gaps)) / total)
     spectrum[n] = (gaps, wts, total)
-    assert abs(sum_rule[n] * n**3 / 2 - 1) < 1e-5
+    assert abs(sum_rule[n] * n**3 / 2 - 1) < 1e-5, (n, sum_rule[n])
 ln_k0 = {n: mean_log[n] + np.log(2) for n in (1, 2)}
 
-# Independent road for 1S: Coulomb Green function, integrated over k
+# Independent road for 1S: Coulomb Green function between momentum sources
 g_nodes, g_weights = np.polynomial.legendre.leggauss(40)
 green_log = mp.mpf(0)
@@ -220,5 +225,5 @@
                   * (response / 2 - 1 / (1 + k)))
 ln_k0_green = float(green_log) + np.log(2)
-assert abs(ln_k0_green - ln_k0[1]) < 1e-4
+assert abs(ln_k0_green - ln_k0[1]) < 1e-4, (ln_k0_green, ln_k0[1])
 
 
```

The mended program passes:

```
Z alpha (model input)                    0.010
alpha                                    0.007297353
electron rest energy                     510998.95 eV
test photon mass lambda/m                1.0e-06
F1 slope, quadrature [alpha/(3 pi m^2)]  13.44051
ln(m/lambda) - 3/8                       13.44051
F2(0), quadrature [alpha/(2 pi)]         1.00000
soft integral at K/lambda = 1e4          6.046769
matching constant, quadrature            0.833333
5/6                                      0.833333
matched lambda/k_min                     0.86920
1S sum rule / (2/n^3)                    1.0000000
1S ln k0, basis                          2.9841
1S k0 [(Z alpha)^2 m/2]                  19.769
2S sum rule / (2/n^3)                    0.9999998
2S ln k0, basis                          2.8118
2S k0 [(Z alpha)^2 m/2]                  16.639
1S ln k0, Green function                 2.9841
1S log remainder, k_min/((Z alpha)^2 m)=1e+02: 0.46975
1S log remainder, k_min/((Z alpha)^2 m)=1e+04: 0.05474
1S log remainder, k_min/((Z alpha)^2 m)=1e+06: 0.00563
1S log remainder, k_min/((Z alpha)^2 m)=1e+08: 0.00057
1S, k_min/m = 1e-03: F1 part 8.8973, F2 part 0.5000, low part 0.0155, sum 9.4127
1S, k_min/m = 3e-03: F1 part 7.4324, F2 part 0.5000, low part 1.4803, sum 9.4127
ln (Z alpha)^-2                          9.2103
1S coefficient C                         9.4127
1S energy unit                           11.8696 ueV
1S self-energy shift                     111.725 ueV
1S shift as frequency                    27015.0 MHz
1S share of the 5/6 term                 13.188 ueV
2S coefficient C                         9.6425
2S energy unit                           1.4837 ueV
2S self-energy shift                     14.307 ueV
2S shift as frequency                    3459.3 MHz
2S share of the 5/6 term                 1.649 ueV
PASS
```
